## Thermomagnetic response of a two-band bar

A bar of nominal composition Bi97Sb3 at 100 K lies in a field of 1 T along $z$. A current density $J_x$ of 100 A/cm² flows along $x$, with $J_y=0$. The bar has no temperature gradient along $x$, and its side faces, normal to $y$, are thermally insulated. The bar is represented by an isotropic model conductor with equal electron and hole concentrations.

**Question.** How does the transverse gradient $\partial_yT$ respond when one item is changed and the others are kept?

- (a) The field is reversed.
- (b) The field is doubled.
- (c) The lattice thermal conductivity is halved.
- (d) Holes replace electrons until three quarters of the carriers are holes, at fixed total concentration.

A fifth change concerns the Nernst voltage of the bar in (d):

- (e) With a temperature gradient along $x$ and no current, the side faces are changed from $\partial_yT=0$ to thermally insulated.

### Symmetry and the Bridgman relation

Let $\mathbf E$ be the electrochemical field (the negative gradient of electrochemical potential per unit charge) and $\mathbf q$ the heat flux. In linear response,

$$\mathbf E=\rho\,\mathbf J+S\,\nabla T,\qquad \mathbf q=\Pi\,\mathbf J-\kappa\,\nabla T ,$$

where $\rho,S,\Pi,\kappa$ are tensors in the $xy$ plane. Joule heat is of second order in the current and is left out.

The entropy production is $\mathbf J\cdot\mathbf E/T+\mathbf q\cdot\nabla(1/T)$. With the forces $\mathbf E/T$ and $\nabla(1/T)$,

$$\mathbf J=L_{11}\frac{\mathbf E}{T}+L_{12}\nabla\frac1T,\qquad \mathbf q=L_{21}\frac{\mathbf E}{T}+L_{22}\nabla\frac1T .$$

Setting $\mathbf J=0$ gives $S=L_{11}^{-1}L_{12}/T$. Setting $\nabla T=0$ gives $\Pi=L_{21}L_{11}^{-1}$. Onsager symmetry states $L_{11}(B)=L_{11}^{\mathsf T}(-B)$ and $L_{21}(B)=L_{12}^{\mathsf T}(-B)$, so

$$\Pi(B)=T\,S^{\mathsf T}(-B),\qquad\text{or}\qquad \Pi_{ij}(B)=T\,S_{ji}(-B).$$

In an isotropic conductor, rotation about $z$ restricts each tensor to a multiple of the identity $\mathbb 1$ plus a multiple of

$$\epsilon=\begin{pmatrix}0&1\\-1&0\end{pmatrix}.$$

A half turn about $x$ reverses $B$ and the sign of the off-diagonal elements, which are therefore odd in $B$. From here on $S$ and $\kappa$ denote the diagonal elements, and the tensors are $S\mathbb 1+\nu B\epsilon$ and $\kappa\mathbb 1+\kappa_H\epsilon$. Reversing $B$ and transposing leaves the thermopower tensor unchanged, hence $\Pi_{yx}(B)=-T\nu B$.

The signs of three coefficients are fixed by these definitions:

- isothermal Nernst coefficient $\nu$: $E_y=-\nu B\,\partial_xT$ at $\mathbf J=0$, $\partial_yT=0$;
- Ettingshausen coefficient $P$: $\partial_yT=-PB\,J_x$ at $J_y=0$, $q_y=0$, $\partial_xT=0$;
- Righi–Leduc coefficient $M$: $\partial_yT=MB\,\partial_xT$ at $\mathbf J=0$, $q_y=0$.

For the Ettingshausen condition, $0=q_y=-T\nu BJ_x-\kappa\,\partial_yT$. This gives the Bridgman relation

$$P\kappa=\nu T .$$

Here $\kappa$ is the conductivity at zero current and zero transverse temperature gradient. The Righi–Leduc condition gives $M=\kappa_H/(\kappa B)$. Inserting the resulting $\partial_yT$ into $E_y$ yields the adiabatic Nernst coefficient

$$\nu_{\rm ad}=\nu-SM .$$

### The model

Both bands share one electrochemical potential and one mobility $\mu$, which does not depend on carrier energy. With $\beta=\mu B$, total concentration $n_t=n+p$, imbalance $\delta=(p-n)/n_t$ and $\sigma_0=n_te\mu$, the force balance $\mathbf v=\mu(\mathbf E+\mathbf v\times\mathbf B)$ for holes, and its counterpart for electrons, give

$$\sigma_{h,e}=\frac{\sigma_0}{1+\beta^2}\,\frac{1\pm\delta}{2}\,(\mathbb 1\pm\beta\epsilon).$$

The partial thermopowers are $+s$ for holes and $-s$ for electrons. Each band carries a current $\mathbf J_i=\sigma_i(\mathbf E-S_i\nabla T)$ and a heat flux $TS_i\mathbf J_i-\mathcal L T\sigma_i\nabla T$. The lattice adds $-\kappa_L\nabla T$.

At $\mathbf J=0$ the thermopower tensor is $(\sigma_h+\sigma_e)^{-1}s(\sigma_h-\sigma_e)$, so

$$\nu=\mu s\,\frac{1-\delta^2}{1+\delta^2\beta^2},\qquad S=s\,\delta\,\frac{1+\beta^2}{1+\delta^2\beta^2}.$$

At zero total current the two bands still carry opposite currents. They transport heat through the additional conductivity tensor $4s^2T\sigma_h(\sigma_h+\sigma_e)^{-1}\sigma_e$. Adding all contributions,

$$\kappa=\kappa_L+T\sigma_0\left[\frac{\mathcal L}{1+\beta^2}+s^2\frac{1-\delta^2}{1+\delta^2\beta^2}\right],$$

$$\kappa_H=T\sigma_0\,\delta\beta\left[\frac{\mathcal L}{1+\beta^2}-s^2\frac{1-\delta^2}{1+\delta^2\beta^2}\right].$$

The assumed parameters are:

- $\mu$ = 2 m²/(V s), which makes $\beta$ = 2.00 at the starting field;
- $n_t$ = 2 × 10¹⁸ cm⁻³;
- $s$ = 0.05 mV/K;
- $\kappa_L$ = 2 W/(m K);
- $\mathcal L=\pi^2k_B^2/(3e^2)$ = 2.44 × 10⁻⁸ V²/K².

They stay fixed unless a change names them. The results below therefore belong to this model.

### Prediction by reasoning

**Starting state.** Holes moving along $+x$ and electrons moving along $-x$ are both deflected towards $-y$. For $s>0$ both carry heat there, so the face at smaller $y$ is the warmer one and $\partial_yT<0$. This agrees with $P>0$.

**(a) Reversed field.** The deflection changes direction. Since $\nu$ and $\kappa$ are even in $B$, so is $P$. The gradient changes sign and keeps its magnitude.

**(b) Doubled field.** At $\delta=0$ the Nernst coefficient is $\mu s$, independent of field, so the driving heat flux $T\nu BJ_x$ doubles. The term with $\mathcal L$ in $\kappa$ decreases, so less heat flows back for a given gradient. The gradient must grow by more than a factor of 2. Since $\kappa$ stays above $\kappa_L+T\sigma_0s^2$, the factor remains below $2\kappa/(\kappa_L+T\sigma_0s^2)$, with $\kappa$ taken at the starting field. This bound is 2.29.

**(c) Halved lattice conductivity.** The Nernst coefficient does not contain $\kappa_L$ and stays the same. The gradient grows because $\kappa$ falls. The carriers' share of $\kappa$ is not halved, so the factor lies between 1 and 2.

**(d) Excess holes.** With one carrier type alone, zero current requires $\mathbf E=\pm s\nabla T$, which has no transverse part under isothermal conditions. The Nernst coefficient must therefore fall from its compensated value to zero as $\delta$ goes from 0 to 1, and the formula shows that it falls steadily. The conductivity $\kappa$ also falls, because the opposite currents of the two bands are reduced. By $P=\nu T/\kappa$, this offsets part of the loss in $\nu$.

**(e) Insulated side faces.** The thermopower $S$ has the sign of $\delta$. For the assumed parameters $s^2<\mathcal L/(1+\beta^2)$, and the fraction multiplying $s^2$ in $\kappa_H$ does not exceed 1. Hence $M$ also has the sign of $\delta$. The product $SM$ is positive, and $\nu_{\rm ad}$ lies below $\nu$. Excess electrons would reverse both $S$ and $M$ and lower the Nernst coefficient by the same amount.

### Calculation

At the start, $\nu$ = 0.100 mV/(K T) and $\kappa$ = 2.47 W/(m K). The Bridgman relation gives $P$ = 0.00404 K m/(A T). Multiplication by $-BJ_x$ gives the gradient. The same steps with the changed inputs give the other rows.

| State | $\nu$ in mV/(K T) | $\kappa$ in W/(m K) | $\partial_yT$ in K/mm | Ratio to start |
|---|---:|---:|---:|---:|
| Start | 0.100 | 2.47 | −4.04 | 1 |
| (a) Field reversed | 0.100 | 2.47 | 4.04 | −1 |
| (b) Field doubled | 0.100 | 2.25 | −8.88 | 2.20 |
| (c) $\kappa_L$ halved | 0.100 | 1.47 | −6.79 | 1.68 |
| (d) $\delta$ = 0.5 | 0.0375 | 2.37 | −1.58 | 0.391 |

Each entry has the predicted sign and lies within the predicted bounds. In (d) the Nernst coefficient is multiplied by 0.375, while the gradient is multiplied by 0.391. The difference between these factors comes from the lower $\kappa$.

For (e), the state with $\delta$ = 0.5 has $S$ = 0.0625 mV/K and $MB$ = 0.107. A longitudinal gradient thus produces a transverse gradient of the same sign, smaller by the factor $MB$. The thermopower converts it into a voltage that opposes the isothermal Nernst voltage:

$$\nu_{\rm ad}=\nu-SM .$$

The result is $\nu_{\rm ad}$ = 0.0308 mV/(K T), or 0.822 times the isothermal value.

### Consequence for the use of the relation

Insulated side faces also change the longitudinal heat conductivity. With $\partial_yT=MB\,\partial_xT$,

$$q_x=-(\kappa+\kappa_HMB)\,\partial_xT,\qquad \kappa_{\rm ad}=\kappa\,(1+M^2B^2).$$

If both adiabatic coefficients were inserted into the Bridgman relation for state (d), the estimate $\nu_{\rm ad}T/\kappa_{\rm ad}$ would be 0.813 times the Ettingshausen coefficient. Both replacements lower the estimate: the first through the Righi–Leduc gradient and the thermopower, the second through the square of the Righi–Leduc gradient. In the compensated starting state $S=M=0$, so the adiabatic and isothermal coefficients coincide and either pair gives the same $P$.